# Period of strongly segregated diblock lamellae: the two-thirds law and its limits: test program

```python
# Result under test: the period of strongly segregated symmetric diblock lamellae,
#   D0 = (32 / (pi^2 sqrt 6))^(1/3) * b * chi^(1/6) * N^(2/3),
# from the balance of chain stretching and interface energy.
# N: segments per chain, b: statistical segment length, v: segment volume,
# chi: contact parameter per segment, D: period (one A layer plus one B layer).
# Independent road: self-consistent field theory (SCFT) of the same Gaussian
# chains, in units where b*sqrt(N) = 1 and the chain contour runs from 0 to 1.
import numpy as np
from scipy import constants
from scipy.fft import dct
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar

# ---------- brush stretching energy, block length 1, height 1, b = 1 ----------
# Lowest eigenvalue of -d2/ds2 with a free end at s=0 and z=0 at s=1.
cells = 1000
ds = 1.0 / cells
diagonal = np.full(cells, 2.0)
diagonal[0] = 1.0       # free end: zero slope
diagonal[-1] = 3.0      # junction: zero value at the cell wall
lowest = eigh_tridiagonal(diagonal / ds**2, np.full(cells - 1, -1.0) / ds**2,
                          select='i', select_range=(0, 0))[0][0]
assert abs(lowest / (np.pi / 2)**2 - 1) < 1e-4

# Uniform filling by the free-end density z0/sqrt(1-z0^2).
filling = []
for z in (0.1, 0.35, 0.6, 0.9):
    value = quad(lambda z0: z0 / np.sqrt(1 + z0) * (2 / np.pi) / np.sqrt(z0 + z),
                 z, 1.0, weight='alg', wvar=(-0.5, -0.5))[0]
    filling.append(value)
assert max(abs(x - 1) for x in filling) < 1e-6

contour = np.linspace(0, 1, 2001)


def path_energy(z0):
    path = z0 * np.cos(np.pi * contour / 2)
    return 1.5 * np.sum(np.diff(path)**2) / (contour[1] - contour[0])


brush_coefficient = quad(lambda z0: path_energy(z0) * z0 / np.sqrt(1 + z0),
                         0, 1, weight='alg', wvar=(0, -0.5))[0]
assert abs(brush_coefficient / (np.pi**2 / 8) - 1) < 1e-5
uniform_coefficient = 1.5   # all free ends at the top, constant stretching
assert uniform_coefficient > brush_coefficient

# ---------- interface tension by direct minimization ----------
# phi = sin^2(theta), length unit b/sqrt(chi), tension unit kT*b*sqrt(chi)/v.
position = np.linspace(-4, 4, 161)
dx = position[1] - position[0]


def interface_energy(inner):
    theta = np.concatenate(([0.0], inner, [np.pi / 2]))
    energy = np.sum(np.diff(theta)**2) / (6 * dx)
    energy += dx * np.sum(np.sin(2 * theta)**2) / 4
    slope = (2 * theta[1:-1] - theta[:-2] - theta[2:]) / (3 * dx)
    return energy, slope + dx * np.sin(4 * inner) / 2


start = np.linspace(0, np.pi / 2, len(position))[1:-1]
interface = minimize(interface_energy, start, jac=True, method='L-BFGS-B',
                     options=dict(maxiter=5000, maxfun=10000, ftol=1e-13,
                                  gtol=1e-8))
tension_coefficient = interface.fun
profile = np.sin(np.concatenate(([0.0], interface.x, [np.pi / 2])))**2
width_coefficient = dx / np.max(np.diff(profile))
# Tolerances cover the second-order grid error.
assert abs(tension_coefficient * np.sqrt(6) - 1) < 3e-3
assert abs(width_coefficient / (2 / np.sqrt(6)) - 1) < 2e-2

# ---------- SCFT on half a period, mirror symmetry between A and B ----------
kinetic_cache = {}


def unit_kinetic(points):
    if points not in kinetic_cache:
        cosines = dct(np.eye(points), type=2, norm='ortho', axis=0)
        k_squared = (np.pi * np.arange(points))**2
        kinetic_cache[points] = cosines.T @ (k_squared[:, None] / 6 * cosines)
    return kinetic_cache[points]


def chain_statistics(field_a, log_period):
    """Density of A, log partition function, dF/dln(period) at fixed fields."""
    points = len(field_a)
    kinetic = unit_kinetic(points) / (np.exp(log_period) / 2)**2
    levels, modes = eigh(kinetic + np.diag(field_a))
    shift = levels[0]
    levels = levels - shift
    decay = np.exp(-levels / 2)
    free_end = modes.sum(axis=0)
    block_a = modes @ (decay * free_end)
    block_b = block_a[::-1]
    junction = modes.T @ block_b
    partition = np.mean(block_a * block_b)
    gap = levels[None, :] - levels[:, None]
    close = np.abs(gap) < 1e-5
    overlap = np.where(close,
                       0.5 * np.exp(-(levels[None, :] + levels[:, None]) / 4),
                       (decay[:, None] - decay[None, :])
                       / np.where(close, 1.0, gap))
    weights = np.outer(free_end, junction) * overlap
    density_matrix = modes @ weights @ modes.T / partition
    stress = -2 * 2 * np.sum(kinetic * density_matrix) / points
    return np.diag(density_matrix).copy(), np.log(partition) - shift, stress


def residual(unknowns, chi_n, fixed_log_period):
    field_a, log_period = unknowns[:-1], unknowns[-1]
    phi_a, _, stress = chain_statistics(field_a, log_period)
    phi_b, field_b = phi_a[::-1], field_a[::-1]
    # odd part: field difference; even part: incompressibility; mean: gauge
    equations = (field_a - field_b + chi_n * (phi_a - phi_b)
                 + chi_n * (phi_a + phi_b - 1) + np.mean(field_a))
    last = stress if fixed_log_period is None else log_period - fixed_log_period
    return np.append(equations, last)


def solve_lamella(unknowns, chi_n, fixed_log_period=None):
    unknowns = unknowns.copy()
    error = residual(unknowns, chi_n, fixed_log_period)
    jacobian = None
    for _ in range(100):
        if np.max(np.abs(error)) < 1e-7:
            return unknowns
        fresh = jacobian is None
        if fresh:
            jacobian = np.empty((len(error), len(error)))
            for j in range(len(error)):
                moved = unknowns.copy()
                moved[j] += 1e-5
                jacobian[:, j] = (residual(moved, chi_n, fixed_log_period)
                                  - error) / 1e-5
        step = np.linalg.solve(jacobian, -error)
        damping = min(1.0, 0.3 / max(abs(step[-1]), 1e-12))
        old_norm = np.linalg.norm(error)
        while True:
            trial = unknowns + damping * step
            trial_error = residual(trial, chi_n, fixed_log_period)
            new_norm = np.linalg.norm(trial_error)
            if new_norm < old_norm or damping < 1e-3:
                break
            damping /= 2
        if new_norm < old_norm:
            unknowns, error = trial, trial_error
            if new_norm > 0.3 * old_norm:
                jacobian = None
        else:
            assert not fresh, "SCFT iteration stalled"
            jacobian = None
    raise AssertionError("SCFT iteration did not converge")


def free_energy(unknowns, chi_n):
    field_a = unknowns[:-1]
    phi_a, log_partition, _ = chain_statistics(field_a, unknowns[-1])
    phi_b, field_b = phi_a[::-1], field_a[::-1]
    return -log_partition + np.mean(chi_n * phi_a * phi_b - field_a * phi_a
                                    - field_b * phi_b)


# Relaxation gives the first segregated state; larger chi*N follow from it.
grid_points = 64
ladder = [25, 35, 50, 70, 100, 140, 200]
cell = (np.arange(grid_points) + 0.5) / grid_points
field = -0.4 * ladder[0] * np.cos(np.pi * cell)
log_start = np.log(1.75)
for _ in range(300):
    phi, _, _ = chain_statistics(field, log_start)
    difference = (field - field[::-1]) / 2
    field = (field + 0.2 * (ladder[0] * (phi[::-1] - phi) / 2 - difference)
             + 2.0 * (phi + phi[::-1] - 1))
state = np.append(field - np.mean(field), log_start)
scft_period = {}
previous = ladder[0]
for chi_n in ladder:
    state[:-1] *= chi_n / previous
    state = solve_lamella(state, chi_n)
    phi, _, _ = chain_statistics(state[:-1], state[-1])
    assert phi[0] > 0.9 and phi[-1] < 0.1      # truly segregated
    scft_period[chi_n] = np.exp(state[-1])
    previous = chi_n

prefactor = (32 / (np.pi**2 * np.sqrt(6)))**(1 / 3)
ratio = {x: scft_period[x] / (prefactor * x**(1 / 6)) for x in ladder}
exponent = {x: 0.5 + np.log(scft_period[2 * x] / scft_period[x]) / np.log(2)
            for x in (25, 50, 100)}
# Tolerances allow for finite chi*N corrections, which must shrink.
assert abs(ratio[200] - 1) < 0.06
assert abs(ratio[200] - 1) < abs(ratio[25] - 1)
assert abs(exponent[100] - 2 / 3) < 0.03
assert abs(exponent[100] - 2 / 3) < abs(exponent[25] - 2 / 3)

# Grid check at the sharpest interface.
fine_points = 88
fine_cell = (np.arange(fine_points) + 0.5) / fine_points
fine_guess = np.append(np.interp(fine_cell, cell, state[:-1]), state[-1])
fine_state = solve_lamella(fine_guess, 200)
grid_change = np.exp(fine_state[-1] - state[-1]) - 1
assert abs(grid_change) < 2e-3

# The stress-free period is a minimum. At chi*N=200 the cost of a 5 % change of
# period is compared with the asymptotic law, with a tolerance of 20 %.
delta = 0.05
energy_best = free_energy(state, 200)
energy_forced = {}
for sign in (-1, 1):
    target = state[-1] + np.log(1 + sign * delta)
    guess = state.copy()
    guess[-1] = target
    energy_forced[sign] = free_energy(solve_lamella(guess, 200, target), 200)
assert min(energy_forced.values()) > energy_best
second_difference = energy_forced[1] + energy_forced[-1] - 2 * energy_best
vertex = delta * (energy_forced[-1] - energy_forced[1]) / (2 * second_difference)
assert abs(vertex) < 4e-3


def relative_energy(t):
    return (t**2 + 2 / t) / 3


asymptotic_minimum = 3 * np.pi**2 * (prefactor * 200**(1 / 6))**2 / 32
predicted_difference = asymptotic_minimum * (
    relative_energy(1 + delta) + relative_energy(1 - delta) - 2)
assert abs(second_difference / predicted_difference - 1) < 0.2

# ---------- worked example ----------
b, v, chi, N, temperature, pitch = 0.6, 0.15, 0.1, 500, 450.0, 100.0


def energy_terms(period):
    """Stretching and interface energy per chain in kT, numerical coefficients."""
    stretch = 2 * brush_coefficient * (period / 4)**2 / (N / 2 * b**2)
    area = 2 * N * v / period
    return stretch, tension_coefficient * b * np.sqrt(chi) / v * area


numerical_period = minimize_scalar(lambda d: sum(energy_terms(d)),
                                   bounds=(5, 100), method='bounded',
                                   options=dict(xatol=1e-7)).x
period = prefactor * b * chi**(1 / 6) * N**(2 / 3)
assert abs(numerical_period / period - 1) < 2e-3
stretch_energy = np.pi**2 * period**2 / (32 * N * b**2)
interface_cost = 2 * N * b * np.sqrt(chi / 6) / period
total = stretch_energy + interface_cost
for t in (0.8, 1.3):
    assert abs(sum(energy_terms(t * period)) / total - relative_energy(t)) < 4e-3
tension = (constants.k * temperature * b * 1e-9 * np.sqrt(chi / 6)
           / (v * 1e-27))

print(f"lowest brush eigenvalue (n=1): {lowest:.5f}")
print(f"brush energy coefficient: {brush_coefficient:.5f}")
print(f"same, uniform stretching: {uniform_coefficient:.5f}")
print(f"tension / (kT b sqrt(chi)/v): {tension_coefficient:.5f}")
print(f"width / (b/sqrt(chi)): {width_coefficient:.4f}")
print(f"period prefactor: {prefactor:.5f}")
print("SCFT: chi*N, D/(b sqrt N), ratio to asymptotic law")
for x in ladder:
    print(f"  {x:4d}  {scft_period[x]:.4f}  {ratio[x]:.4f}")
for x in exponent:
    print(f"SCFT exponent of N, chi*N {x} to {2 * x}: {exponent[x]:.4f}")
print(f"relative period change on finer grid: {grid_change:.1e}")
print(f"SCFT second difference at 5 %, chi*N=200: {second_difference:.5f} kT")
print(f"asymptotic second difference: {predicted_difference:.5f} kT")
print(f"segment length b: {b} nm")
print(f"segment volume v: {v} nm^3")
print(f"chi: {chi}, N: {N}, chi*N: {chi * N:.0f}")
print(f"temperature: {temperature:.0f} K")
print(f"unperturbed size b sqrt(N): {b * np.sqrt(N):.2f} nm")
print(f"interface tension: {tension * 1e3:.3f} mJ/m^2")
print(f"asymptotic interface width: {2 * b / np.sqrt(6 * chi):.3f} nm")
print(f"asymptotic period D0: {period:.2f} nm")
print(f"line width D0/2: {period / 2:.2f} nm")
print(f"area per chain: {2 * N * v / period:.3f} nm^2")
print(f"stretching energy per chain: {stretch_energy:.4f} kT")
print(f"interface energy per chain: {interface_cost:.4f} kT")
print(f"total energy per chain: {total:.4f} kT")
print("N, asymptotic period (nm), SCFT period (nm)")
for length in (250, 500, 1000, 2000):
    law = prefactor * b * chi**(1 / 6) * length**(2 / 3)
    full = scft_period[round(chi * length)] * b * np.sqrt(length)
    print(f"  {length:5d}  {law:.2f}  {full:.2f}")
print(f"guiding pitch: {pitch:.0f} nm")
print("periods per pitch, forced period (nm), D/D0, asymptotic excess per chain (kT)")
excess = {}
for m in (2, 3, 4, 5):
    t = pitch / m / period
    excess[m] = total * (relative_energy(t) - 1)
    print(f"  {m}  {pitch / m:.2f}  {t:.4f}  {excess[m]:.4f}")
print(f"best number of periods per pitch: {min(excess, key=excess.get)}")
print("checks complete")
```

It prints:

```
lowest brush eigenvalue (n=1): 2.46740
brush energy coefficient: 1.23370
same, uniform stretching: 1.50000
tension / (kT b sqrt(chi)/v): 0.40816
width / (b/sqrt(chi)): 0.8196
period prefactor: 1.09797
SCFT: chi*N, D/(b sqrt N), ratio to asymptotic law
    25  1.7496  0.9319
    35  1.8926  0.9531
    50  2.0421  0.9690
    70  2.1838  0.9797
   100  2.3369  0.9879
   140  2.4856  0.9935
   200  2.6494  0.9978
SCFT exponent of N, chi*N 25 to 50: 0.7231
SCFT exponent of N, chi*N 50 to 100: 0.6945
SCFT exponent of N, chi*N 100 to 200: 0.6811
relative period change on finer grid: -2.3e-05
SCFT second difference at 5 %, chi*N=200: 0.03056 kT
asymptotic second difference: 0.03267 kT
segment length b: 0.6 nm
segment volume v: 0.15 nm^3
chi: 0.1, N: 500, chi*N: 50
temperature: 450 K
unperturbed size b sqrt(N): 13.42 nm
interface tension: 3.208 mJ/m^2
asymptotic interface width: 1.549 nm
asymptotic period D0: 28.27 nm
line width D0/2: 14.14 nm
area per chain: 5.305 nm^2
stretching energy per chain: 1.3698 kT
interface energy per chain: 2.7396 kT
total energy per chain: 4.1094 kT
N, asymptotic period (nm), SCFT period (nm)
    250  17.81  16.60
    500  28.27  27.40
   1000  44.88  44.34
   2000  71.25  71.09
guiding pitch: 100 nm
periods per pitch, forced period (nm), D/D0, asymptotic excess per chain (kT)
  2  50.00  1.7684  1.7235
  3  33.33  1.1789  0.1183
  4  25.00  0.8842  0.0599
  5  20.00  0.7074  0.4490
best number of periods per pitch: 4
checks complete
```
